# Mixed potential references in band alignment: the exchange-correlation error

Whether an oxide is worth pursuing as a gate insulator depends on the barriers it offers to electrons and holes. A first-principles estimate of these barriers joins three calculations: one for each bulk crystal and one for the interface. Before joining them, one must decide which potential serves as the common reference. Suppose the bulk band edges are measured from the mean electrostatic potential, while the interface calculation has written out the total local potential, exchange-correlation included. It is tempting to combine them, on the argument that exchange-correlation is short-ranged and must cancel across the interface. In the example below this changes the offset by 2.9 eV. The opposite mixture errs by the same amount in the other direction, and makes an oxide with no electron barrier appear to have a large one.

## Conventions

Let S denote the semiconductor and O the oxide, and let $\Delta X=X_O-X_S$. All potentials are potential energies of an electron. The electrostatic part $V_{es}$ is the Hartree potential plus the local ionic potential. This is what a "Hartree-only" reference has to mean. The Hartree potential alone has Fourier components $4\pi n(\mathbf G)/G^2$, which diverge at $G=0$ because the mean electron density is not zero. Adding the ions removes the divergence, but the mean of $V_{es}$ in an infinite crystal remains an arbitrary constant, usually set to zero.

The total local potential is $V_{tot}=V_{es}+V_{xc}$. Angle brackets denote an average over one unit cell. For a reference $R$, either $V_{es}$ or $V_{tot}$, the bulk calculation supplies

$$e_R=E_v-\langle R\rangle ,$$

where $E_v$ is the valence-band maximum. The interface calculation supplies the step $\Delta\langle R\rangle^{int}$ between cells deep inside the two layers. The offset is then

$$\Delta E_v=\Delta e_R+\Delta\langle R\rangle^{int}. \tag{1}$$

## A counter-example

The example is a planar Kohn-Sham model in which the density varies only along the normal $z$. In atomic units,

$$\left[-\tfrac12\frac{d^2}{dz^2}+V_{es}+V_{xc}\right]\varphi=E\varphi,\qquad \frac{d^2V_{es}}{dz^2}=-4\pi\,(n-n_{ion}).$$

Each band along $z$ holds 16 electrons per lateral cell of 14.7 Å$^2$: eight equivalent lateral orbitals, two spins, no lateral dispersion. The ions are Gaussian sheets of charge 16, one per period, so one band is filled. The periods are 5.40 Å for S and 2.40 Å for O, which gives mean densities of 0.202 and 0.454 electrons per Å$^3$. The interface calculation is a periodic superlattice with layers of 37.8 Å and 31.2 Å, solved self-consistently.

The LDA bulk results are as follows. Third decimals are kept so that the sums can be followed; they are not a claim of physical accuracy.

| Quantity (eV) | S | O | $\Delta$ |
|---|---|---|---|
| $E_v-\langle V_{es}\rangle$ | −8.982 | −8.492 | 0.490 |
| $E_v-\langle V_{tot}\rangle$ | 0.373 | 3.717 | 3.344 |
| $\langle V_{xc}\rangle$ | −9.355 | −12.209 | −2.854 |

In the superlattice, the step of $V_{es}$ is −4.252 eV and that of $V_{xc}$ is −2.854 eV, so the step of $V_{tot}$ is −7.106 eV. Equation (1) can now be used in four ways:

- $V_{es}$ in both terms: $0.490-4.252=-3.762$ eV.
- $V_{tot}$ in both terms: $3.344-7.106=-3.762$ eV.
- Bulk edges from $V_{es}$, step from $V_{tot}$: $0.490-7.106=-6.616$ eV.
- Bulk edges from $V_{tot}$, step from $V_{es}$: $3.344-4.252=-0.908$ eV.

To decide among them without using any average, take the total potential in the central cell of each superlattice layer, repeat it periodically, and solve for its band edges. Both potentials are on the energy scale of the same superlattice, so their edges can be subtracted directly. The result is −3.762 eV. The two consistent routes are right, and the mixtures are wrong by −2.854 and +2.854 eV relative to this direct offset.

The conduction offset follows by adding the gap difference, $5.347-1.675=3.672$ eV. Its true value in the model is −0.090 eV: the oxide's conduction edge lies slightly below that of the semiconductor, so there is no electron barrier. The first mixture gives −2.944 eV. The opposite mixture gives $-0.908+3.672=2.764$ eV, and would present this useless insulator as one with a large electron barrier.

## The correct statement

Assume that:

1. $V_{xc}$ at a point is determined by the density at that point or in its immediate neighbourhood, as in LDA and GGA;
2. each layer is bulk-like at its centre, with no macroscopic field left in it;
3. bulk and interface calculations use the same functional, ionic potentials and strain.

Then, in the limit of thick layers,

$$\boxed{\Delta E_v^{mixed}-\Delta E_v=\langle V_{xc}\rangle_O^{bulk}-\langle V_{xc}\rangle_S^{bulk}} \tag{2}$$

when the bulk edges are referred to $V_{es}$ and the step is taken from $V_{tot}$. The opposite mixture reverses the sign.

## Proof

Consider the centre of layer $M$, where $M$ is S or O. By assumption 2 the density there is the bulk density. By assumption 1 the exchange-correlation potential is then the bulk one, with no additive constant:

$$V_{xc}^{int}(\mathbf r)=V_{xc}^{bulk,M}(\mathbf r). \tag{3}$$

The electrostatic potential behaves differently. Poisson's equation fixes its curvature from the local charge, but its level depends on distant charges, including the interface dipole. With the same charge density and no macroscopic field, it can differ from the bulk potential only by a constant $C_M$:

$$V_{es}^{int}(\mathbf r)=V_{es}^{bulk,M}(\mathbf r)+C_M. \tag{4}$$

Adding (3) and (4) shows that the total potential is also shifted by $C_M$. A constant added to a Hamiltonian moves every eigenvalue by that constant, so the local valence edge on the interface scale is $E_v^{bulk,M}+C_M$. The true offset is therefore

$$\Delta E_v=\Delta E_v^{bulk}+\Delta C. \tag{5}$$

Now evaluate the consistent electrostatic route. Averaging (4) gives $\langle V_{es}\rangle^{int}=\langle V_{es}\rangle^{bulk}+C_M$, so

$$\Delta\left(E_v^{bulk}-\langle V_{es}\rangle^{bulk}\right)+\Delta\left(\langle V_{es}\rangle^{bulk}+C\right)=\Delta E_v^{bulk}+\Delta C .$$

This is (5). Replacing $V_{es}$ by $V_{tot}$ in both terms gives the same result, because $\langle V_{xc}\rangle^{bulk}$ is subtracted in the first term and added in the second.

In the mixed route it is added but never subtracted:

$$\begin{aligned}\Delta E_v^{mixed}&=\Delta\left(E_v^{bulk}-\langle V_{es}\rangle^{bulk}\right)+\Delta\left(\langle V_{es}\rangle^{bulk}+C+\langle V_{xc}\rangle^{bulk}\right)\\&=\Delta E_v^{bulk}+\Delta C+\Delta\langle V_{xc}\rangle^{bulk}.\end{aligned}$$

Subtracting (5) gives (2). In the opposite mixture $\langle V_{xc}\rangle^{bulk}$ is subtracted but not added, hence the minus sign. The conduction offset is the valence offset plus the difference of bulk gaps, which is independent of the reference, so it carries the same error.

The proof also shows where the tempting argument fails. Short range does not make $V_{xc}$ equal on the two sides. It makes each side keep its own bulk value, as (3) states. Thicker layers bring the error closer to (2); they do not remove it.

## The interface cannot repair the error

The constants $C_M$ contain the interface dipole, but (2) does not contain $C_M$. This was tested by moving 0.10 of an elementary charge per lateral cell between the ionic sheets next to each interface, making the last semiconductor sheet more positive and the first oxide sheet less positive. The bulk materials were held fixed. The true valence offset rose by 0.187 eV, from −3.762 to −3.575 eV, while the mixing error stayed at −2.854 eV. The true conduction offset became +0.097 eV, whereas the mixed value was still −2.757 eV.

## What sets the size

For a uniform electron gas the exchange energy per volume is $-\tfrac34(3/\pi)^{1/3}n^{4/3}$. Its derivative with respect to $n$ is the exchange potential,

$$v_x=-\left(\frac{3n}{\pi}\right)^{1/3}.$$

The denser crystal therefore tends to have the lower mean. In the example exchange supplies −2.673 eV of the −2.854 eV. Inserting only the two mean densities into the LDA potential gives −2.747 eV, close to the full value in this example, because inhomogeneity raises the mean by similar amounts on both sides, 0.36 eV in S and 0.26 eV in O. Such closeness is not guaranteed, since the mean of a cube root is not the cube root of the mean.

The error vanishes when the two bulk means of $V_{xc}$ are equal. Near that limit, scale the density everywhere by $1+\eta$ with $|\eta|\ll1$. Since $(1+\eta)^{1/3}\approx1+\eta/3$, the mean exchange potential changes by $\eta\langle v_x\rangle/3$. Even two differently strained pieces of one material thus have a mixing error. Lowering the oxide density by the amount of a one percent volume increase, with its shape held fixed, raises the mean LDA potential by 0.037 eV.

In this model, replacing LDA by PBE barely changes the error; this need not hold for the more inhomogeneous valence densities of real Si and HfO$_2$. With PBE the true offset is −3.821 eV, the mixed one −6.649 eV, and the error −2.828 eV.

## Comparison with a real gate stack

The densities are roughly those of the valence electrons in silicon and HfO$_2$: sixteen electrons correspond to four Si atoms or one HfO$_2$ unit. The model gaps, 1.7 and 5.3 eV, compare with roughly 1.1 and 6 eV in the real materials. The vanishing electron barrier is far from typical, since the real one is roughly 1 to 2 eV. The offsets are therefore properties of the model, and only the mechanism and the order of magnitude of the error, one to three eV, carry over.

Real crystals break the assumption of laterally uniform density. A lateral modulation of relative amplitude 0.8, imposed on the oxide alone, changes the error by +0.244 eV. The choice of ionic potential also matters: adding eight Hf semicore electrons, modelled as a Gaussian of width 0.45 Å on a uniform valence density, changes it by −1.110 eV. Both are estimates with fixed densities, and the first understates the real effect, because the valence charge of HfO$_2$ is concentrated on the oxygen ions. In LDA with GTH pseudopotentials, for silicon and cubic HfO$_2$ at $a=5.17$ Å (the volume per formula unit of the monoclinic phase), inhomogeneity raises $\langle V_{xc}\rangle$ above its uniform-density value by about 2.0 eV in the oxide and 0.6 eV in silicon. The error is then about −1.4 eV when only the sixteen valence electrons per HfO$_2$ unit enter $V_{xc}$, and about −2.8 eV when the Hf semicore electrons are included. These values move by about 0.1 eV with the basis set and by 0.2 to 0.3 eV with the oxide volume: with a minimal oxide basis on a shifted $2\times2\times2$ k-point mesh they are −1.36 and −2.74 eV at $a=5.17$ Å, and −1.59 and −3.02 eV at $a=5.08$ Å, near the lattice constant of the cubic phase. The two effects are thus of similar size and opposite sign. They show that the error is not a transferable correction to be subtracted from published offsets; it has to be evaluated with the potentials actually used.

An oxide field breaks assumption 2. A field of 1 MV/cm shifts the potential by 0.156 eV over half the oxide layer, so the step then depends on where the averages are taken. In a periodic superlattice the drop can be largely cancelled by an opposite one in the semiconductor. In the model, oppositely charged interfaces that produce 2.4 MV/cm in the oxide move the step between the layer centres by only 0.005 eV. A dipole at one interface only gives −3.670 eV, close to the mean of the two interface offsets. In both cases the step of $V_{xc}$ stays at −2.854 eV, so whatever error a field causes enters the steps of $V_{es}$ and $V_{tot}$ alike.

## Where the statement needs care

In a hybrid functional part of the exchange is a nonlocal operator and does not appear in a plotted local potential. A constant shift still moves all eigenvalues equally, so the electrostatic route remains valid for bulk-like layers. The mixing error then contains only the local exchange-correlation part that was included in the plot.

If a local $V_{xc}$ depends on the density far away, it may acquire its own constant $D_M$ in each layer, and (3) fails. The true offset becomes $\Delta E_v^{bulk}+\Delta C+\Delta D$. The $V_{tot}$ route still gives this, but the $V_{es}$ route misses $\Delta D$.

Quasiparticle corrections to the bulk edges can change the barriers appreciably and are not computed here. Added equally to the consistent and mixed results, they cancel from (2).

Under the three assumptions, a practical check is to evaluate both consistent routes and require them to agree. This tests only the step of $V_{xc}$, not the convergence of the offset: with three semiconductor and five oxide cells the two routes agree to 0.003 eV while both lie 0.08 eV from the thick-layer value, so layer thickness must be converged separately. It also helps to average the plotted potential in a bulk crystal. If the code sets the mean of $V_{es}$ to zero, a purely electrostatic file averages to zero, while a total-potential file averages to $\langle V_{xc}\rangle$, here −9.4 eV for the semiconductor. That number identifies the reference before any offset is formed, provided the zero convention is known. If the finite $G=0$ term of the local pseudopotential is kept, a purely electrostatic file averages to that term instead, about −1.0 eV for Si and +5 eV for HfO$_2$ with GTH potentials (twelve electrons on Hf). The values for the model are in the numerical output below.

## Computed values

```
lateral cell area: 14.7 angstrom^2
electrons and ionic charge per sheet: 16 e
semiconductor: period 5.40, sheet width 1.20, layer 37.8 angstrom
semiconductor: mean density 0.202 e/angstrom^3
oxide: period 2.40, sheet width 0.50, layer 31.2 angstrom
oxide: mean density 0.454 e/angstrom^3
[LDA] bulk semiconductor: gap 1.675, mean V_xc -9.355 eV
[LDA] bulk semiconductor: Ev-<V_es> -8.982, Ev-<V_tot> 0.373 eV
[LDA] bulk oxide: gap 5.347, mean V_xc -12.209 eV
[LDA] bulk oxide: Ev-<V_es> -8.492, Ev-<V_tot> 3.717 eV
[LDA] interface step of V_es: -4.252 eV
[LDA] interface step of V_xc: -2.854 eV
[LDA] true valence offset, direct: -3.762 eV
[LDA] offset, V_es in both terms: -3.762 eV
[LDA] offset, V_tot in both terms: -3.762 eV
[LDA] offset, mixed references: -6.616 eV
[LDA] offset, opposite mixture: -0.908 eV
[LDA] error found / predicted from bulks: -2.854 / -2.854 eV
[LDA] conduction offset true / mixed: -0.090 / -2.944 eV
[PBE] bulk semiconductor: gap 1.680, mean V_xc -9.342 eV
[PBE] bulk semiconductor: Ev-<V_es> -8.973, Ev-<V_tot> 0.369 eV
[PBE] bulk oxide: gap 5.417, mean V_xc -12.170 eV
[PBE] bulk oxide: Ev-<V_es> -8.492, Ev-<V_tot> 3.678 eV
[PBE] interface step of V_es: -4.302 eV
[PBE] interface step of V_xc: -2.828 eV
[PBE] true valence offset, direct: -3.821 eV
[PBE] offset, V_es in both terms: -3.821 eV
[PBE] offset, V_tot in both terms: -3.821 eV
[PBE] offset, mixed references: -6.649 eV
[PBE] offset, opposite mixture: -0.993 eV
[PBE] error found / predicted from bulks: -2.828 / -2.828 eV
[PBE] conduction offset true / mixed: -0.085 / -2.913 eV
ionic charge moved to make the dipole: 0.10 e per lateral cell
[LDA+dipole] interface step of V_es: -4.065 eV
[LDA+dipole] interface step of V_xc: -2.854 eV
[LDA+dipole] true valence offset, direct: -3.575 eV
[LDA+dipole] offset, V_es in both terms: -3.575 eV
[LDA+dipole] offset, V_tot in both terms: -3.575 eV
[LDA+dipole] offset, mixed references: -6.429 eV
[LDA+dipole] offset, opposite mixture: -0.721 eV
[LDA+dipole] error found / predicted from bulks: -2.854 / -2.854 eV
[LDA+dipole] conduction offset true / mixed: 0.097 / -2.757 eV
dipole changes true offset / mixing error by: 0.187 / -0.0000 eV
exchange part of LDA error: -2.673 eV
LDA error estimated from mean densities only: -2.747 eV
lateral corrugation 0.8 in oxide only changes error by: 0.244 eV
8 semicore electrons, Gaussian width 0.45 angstrom, change error by: -1.110 eV
1 percent oxide volume increase changes error by: 0.037 eV
uncorrected field 1.0 MV/cm over half the oxide: 0.156 eV
PBE minus LDA, predicted mixing error: 0.026 eV
```
